# Split-off holes in silicon: gap enthalpy from intrinsic densities

## Model and conventions

- Electron energies are counted upward from the conduction edge, hole energies downward from the valence edge. $E_g$ is the distance between the two edges.
- Bands are parabolic and carriers follow Boltzmann statistics. Band $i$ starts at a constant offset $\Delta_i\ge 0$ and has $g_i$ equivalent valleys, each with density-of-states mass $m_i$.
- $k$ is Boltzmann's constant, $m_e$ the free-electron mass.

Integrating the density of states of each band, with its Boltzmann factor, and adding the bands gives

$$N_{c,v}=\sum_i N_i=2\left(\frac{2\pi kT}{h^2}\right)^{3/2}\sum_i g_i m_i^{3/2}e^{-\Delta_i/kT}.$$

The sum defines one mass per carrier type:

$$m_d(T)^{3/2}=\sum_i g_i m_i^{3/2}e^{-\Delta_i/kT}.$$

Call it $m_{de}$ for electrons and $m_{dh}$ for holes. Mass action reads $n_i^2=N_cN_v\,e^{-E_g/kT}$.

**Arrhenius gap.** Define $E_A=kT^2\,\dfrac{d}{dT}\ln\dfrac{n_i^2}{T^3}$ and the gap enthalpy $H=E_g-T\,dE_g/dT$. Differentiation gives

$$E_A=H+\tfrac32kT^2\frac{d\ln(m_{de}m_{dh})}{dT}.$$

With the populations $p_i=N_i/\sum_j N_j$, each carrier type contributes

$$\tfrac32kT^2\frac{d\ln m_d}{dT}=\sum_i p_i\left(\Delta_i+\tfrac32kT^2\frac{d\ln m_i}{dT}\right).$$

For constant $m_i$ this is the population-weighted mean offset.

## Problem

For silicon, take the split-off offset $\Delta=$ 44 meV (300 K, compiled by the Ioffe Institute NSM archive). The model assumes that

- $\Delta$, $m_{de}$ and all valence band-edge masses are independent of temperature;
- $E_g=H-TS$, with constant $H$ and $S$, between the two temperatures of the $n_i$ readings.

The readings below are made for this exercise and rounded to three figures. The first set stands for a density-of-states calculation, the second for an experiment.

| Label | $T$ (K) | $N_v$ (cm⁻³) |
|---|---|---|
| 1 | 100 | 1.97 × 10¹⁸ |
| 2 | 600 | 3.27 × 10¹⁹ |
| 3 | 300 | 1.08 × 10¹⁹ |

| Label | $T$ (K) | $n_i$ (cm⁻³) |
|---|---|---|
| a | 350 | 2.39 × 10¹¹ |
| b | 550 | 6.66 × 10¹⁴ |

Each density has an independent relative standard error $r=$ 0.5 %, rounding included. Temperatures and $\Delta$ are taken as free of error.

Find the split-off mass $m_{so}$, the joint mass $m_0$ of the heavy and light holes, and $H$, with their standard errors. Use readings 1 and 2 for the masses and keep reading 3 as a check.

## Step 1: make the valence data linear

Divide out the free-electron density $N_0(T)=2(2\pi m_ekT/h^2)^{3/2}$:

$$y=\frac{N_v}{N_0}=w_0+w_1x,\qquad x=e^{-\Delta/kT},$$

$$w_0=\frac{m_{hh}^{3/2}+m_{lh}^{3/2}}{m_e^{3/2}}=\left(\frac{m_0}{m_e}\right)^{3/2},\qquad w_1=\left(\frac{m_{so}}{m_e}\right)^{3/2}.$$

The heavy and light masses enter through $w_0$ alone, so these data do not separate them.

| Label | $x$ | $y$ |
|---|---|---|
| 1 | 0.00606 | 0.408 |
| 2 | 0.427 | 0.461 |
| 3 | 0.182 | 0.430 |

Two readings fix the line:

$$w_1=\frac{y_2-y_1}{x_2-x_1},\qquad w_0=\frac{x_2y_1-x_1y_2}{x_2-x_1}.$$

Hence $w_1=$ 0.125 and $w_0=$ 0.407.

**Errors.** Both weights are linear in $y_1$ and $y_2$, whose standard errors are $ry_1$ and $ry_2$:

$$\sigma_{w_1}=\frac{r\sqrt{y_1^2+y_2^2}}{x_2-x_1},\qquad \sigma_{w_0}=\frac{r\sqrt{x_2^2y_1^2+x_1^2y_2^2}}{x_2-x_1}.$$

Since $m\propto w^{2/3}$, to first order $\sigma_m/m=\tfrac23\,\sigma_w/w$. The results are

- $m_{so}/m_e=$ 0.251 ± 0.010;
- $m_0/m_e=$ 0.5493 ± 0.0019.

The relative error of $m_{so}$ is the larger one: $w_1$ comes from a difference of two nearby $y$ values.

**Check with reading 3.** Put $b=(x_3-x_1)/(x_2-x_1)$. The line predicts $(1-b)y_1+by_2$. The residual $y_3-(1-b)y_1-by_2$ is 3.5 × 10⁻⁴, and its standard error is

$$r\sqrt{y_3^2+(1-b)^2y_1^2+b^2y_2^2}=\ 0.0026.$$

The residual is smaller in magnitude than its standard error, so reading 3 is consistent with the model.

## Step 2: extract the enthalpy

Insert $E_g=H-TS$ into mass action:

$$n_i^2=N_0^2\left(\frac{m_{de}}{m_e}\right)^{3/2}e^{S/k}\,y(T)\,e^{-H/kT}.$$

The constants $m_{de}$ and $S$ cancel in the ratio of two readings. With $N_0^2\propto T^3$ and

$$q=\frac{k}{1/T_a-1/T_b},$$

the logarithm of the ratio gives

$$H=\bar E_A-qL,$$

$$\bar E_A=q\left[2\ln\frac{n_b}{n_a}-3\ln\frac{T_b}{T_a}\right],\qquad L=\ln\frac{w_0+w_1x_b}{w_0+w_1x_a}.$$

Numerically:

- $q=$ 82.9 meV;
- $\bar E_A=$ 1.2034 eV;
- $qL=$ 3.79 meV;
- $H=$ 1.1996 eV.

**Meaning of $qL$.** It is the mean offset $p_{so}\Delta$ averaged uniformly in $1/T$ over the interval. The local value rises from 2.94 meV at $T_a$ to 4.78 meV at $T_b$, and $qL$ lies between them.

## Step 3: carry the errors into $H$

The weights $w_0$ and $w_1$ share the same two readings, so their errors are correlated. $L$ depends only on their ratio $\rho=w_1/w_0$, and $\rho$ depends only on $t=y_2/y_1$:

$$\rho=\frac{t-1}{x_2-tx_1},\qquad \frac{d\rho}{dt}=\frac{x_2-x_1}{(x_2-tx_1)^2},$$

$$\frac{dL}{d\rho}=\frac{x_b-x_a}{(1+\rho x_a)(1+\rho x_b)}.$$

A common scale factor in all $N_v$ readings cancels in $t$ and leaves $H$ unchanged.

Independent errors give $\sigma_t=\sqrt2\,r\,t$. The two $n_i$ readings give $\sigma_{\bar E}=2\sqrt2\,q\,r$. Therefore

$$\sigma_H^2=8q^2r^2+2q^2r^2t^2\left(\frac{dL}{d\rho}\frac{d\rho}{dt}\right)^2.$$

The first term contributes 1.17 meV and the second 0.214 meV, added in quadrature. The $n_i$ readings therefore dominate $\sigma_H$.

## Result

| Quantity | Value | Standard error |
|---|---|---|
| $m_{so}/m_e$ | 0.251 | 0.00974 |
| $m_0/m_e$ | 0.549 | 0.00186 |
| $H$ (meV) | 1199.6 | 1.2 |

Setting $w_1=0$ would identify $H$ with $\bar E_A$ and raise the inferred enthalpy by $qL$, which is more than three times $\sigma_H$. At the stated precision the split-off band must be included.

These values belong to the made-up readings and hold under the premises listed: parabolic bands, Boltzmann statistics, constant offset and band-edge masses, and a gap linear in $T$ from $T_a$ to $T_b$.